**Equilibrium proton concentration in a hydrated acceptor-doped perovskite**

The program tests $c=\kappa S(6-S)/\{3\kappa+\sqrt{\kappa^2(3-S)^2+4\kappa S(6-S)}\}$ for a perovskite $\mathrm{ABO_3}$ in equilibrium with steam. Here $c$ is the number of protons and $S$ the net acceptor charge, both per formula unit, and $\kappa$ is the hydration constant times the steam pressure in bar. The program asserts that the formula agrees with a numerical root of the mass-action, site and charge balances, and with an explicit sum over the hydration states of a finite crystal. It also asserts the dry and saturated expansions, the pressure exponent and the half-hydration temperature against numerical solutions. For rough parameters of barium zirconate with 20 % yttrium at 873 K and 0.02 bar of steam, the output gives $c=0.073$ per formula unit, or $9.8\times10^{20}\ \mathrm{cm^{-3}}$. Half hydration falls at 815 K. The output also sizes holes, misplaced dopant, trapping and an enthalpy error of 5 kJ/mol at fixed entropy; of these, holes have the smallest effect at 873 K for the rough hole mobility assumed.

## Program and output

```python
"""Equilibrium protons in an acceptor-doped perovskite ABO3 under steam.

Result under test, with all amounts per formula unit (f.u.):
  c = k S (6-S) / (3 k + sqrt(k^2 (3-S)^2 + 4 k S (6-S)))
c: protons (OH on oxygen sites); S: net acceptor charge;
k = K(T) p, with K the hydration constant and p = steam pressure / 1 bar.
Vacancies v and normal oxide ions x obey c + 2v = S and c + v + x = 3.
The reaction is H2O(gas) + vacancy + oxide ion <-> 2 OH.
Material inputs are rough typical values for yttrium-doped barium zirconate.
"""
import numpy as np
from scipy.constants import R, e, k as k_boltzmann
from scipy.optimize import brentq
from scipy.special import gammaln


def proton_formula(kappa, S):
    root = np.sqrt(kappa**2 * (3 - S)**2 + 4 * kappa * S * (6 - S))
    return kappa * S * (6 - S) / (3 * kappa + root)


def proton_from_balances(kappa, S):
    """Numerical root of mass action with the two balances imposed."""
    def imbalance(c):
        v = (S - c) / 2
        x = 3 - c - v
        return c**2 - kappa * v * x
    return brentq(imbalance, 0, min(S, 6 - S), xtol=1e-15, rtol=1e-13)


def proton_from_counting(kappa, S, cells):
    """Mean over all hydration states of a finite crystal."""
    acceptors = int(round(S * cells))
    assert acceptors % 2 == 0
    waters = np.arange(acceptors // 2 + 1)
    n_oh = 2 * waters
    n_vac = acceptors // 2 - waters
    n_ox = 3 * cells - n_oh - n_vac
    log_weight = (waters * np.log(kappa) - gammaln(n_oh + 1)
                  - gammaln(n_vac + 1) - gammaln(n_ox + 1))
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * n_oh) / np.sum(weight) / cells


def proton_with_traps(kappa, S, T, bind_h, bind_v, near):
    """Two classes of oxygen site; 'near' is the fraction beside a dopant.

    Binding energies are in eV, positive for attraction; kappa refers
    to sites away from dopants.
    """
    kT = k_boltzmann * T / e
    classes = ((near, np.exp(bind_h / kT), np.exp(bind_v / kT)),
               (1 - near, 1.0, 1.0))

    def amounts(log_a):
        a = np.exp(log_a)
        b = a**2 / kappa
        protons = vacancies = 0.0
        for fraction, g_h, g_v in classes:
            total = 1 + a * g_h + b * g_v
            protons += 3 * fraction * a * g_h / total
            vacancies += 3 * fraction * b * g_v / total
        return protons, vacancies

    def charge(log_a):
        protons, vacancies = amounts(log_a)
        return protons + 2 * vacancies - S
    return amounts(brentq(charge, -40, 20, xtol=1e-13))[0]


# Example inputs
S = 0.20
dH = -90e3              # J/mol
dS = -100.0             # J/(mol K)
p = 0.02                # steam pressure / 1 bar
T_main = 873.0          # K
lattice_nm = 0.42
temperatures = (573.0, 773.0, 873.0, 973.0, 1173.0)


def hydration_constant(T, enthalpy=dH):
    return np.exp(dS / R - enthalpy / (R * T))


# The closed form against the numerical root, including kappa = 4
for acceptor in (0.02, 0.2, 1.0, 3.5):
    for kappa in (1e-6, 1e-3, 0.1, 4.0, 50.0, 1e5):
        direct = proton_from_balances(kappa, acceptor)
        assert np.isclose(proton_formula(kappa, acceptor), direct, rtol=1e-8)
# Which species runs out decides the saturated value
assert abs(proton_from_balances(1e8, 0.2) - 0.2) < 1e-6
assert abs(proton_from_balances(1e8, 3.5) - 2.5) < 1e-6

# Mass action and closed form against explicit counting of states;
# the remaining difference is a finite-size effect
for T in temperatures:
    kappa = hydration_constant(T) * p
    counted = proton_from_counting(kappa, S, 20000)
    assert abs(counted - proton_formula(kappa, S)) < 5e-5
kappa_main = hydration_constant(T_main) * p
c_main = proton_formula(kappa_main, S)
count_small = proton_from_counting(kappa_main, S, 2000)
count_large = proton_from_counting(kappa_main, S, 20000)
assert abs(count_large - c_main) < 0.2 * abs(count_small - c_main)

# Dry and saturated expansions against the numerical root
for acceptor in (0.05, 0.2, 1.0):
    small = 1e-7
    direct = proton_from_balances(small, acceptor)
    leading = 0.5 * np.sqrt(small * acceptor * (6 - acceptor))
    assert np.isclose(direct, leading, rtol=5e-3)
    assert np.isclose((direct - leading) / small, -0.75, rtol=1e-2)
    assert np.isclose((acceptor - direct) / 2, acceptor / 2, rtol=1e-2)
    large = 1e5
    missing = acceptor - proton_from_balances(large, acceptor)
    assert np.isclose(missing * large, 2 * acceptor**2 / (3 - acceptor),
                      rtol=1e-3)


def pressure_exponent(c, S):
    return 1 / (2 + c / (S - c) + c / (6 - S - c))


# Pressure exponent against finite differences, and its two limits
step = 1e-4
for kappa in (1e-8, 1e-3, kappa_main, 1.0, 1e3):
    upper = proton_from_balances(kappa * np.exp(step), S)
    lower = proton_from_balances(kappa * np.exp(-step), S)
    slope = np.log(upper / lower) / (2 * step)
    c_here = proton_from_balances(kappa, S)
    assert abs(slope - pressure_exponent(c_here, S)) < 1e-6
    if kappa == 1e-8:
        assert abs(slope - 0.5) < 1e-3
    if kappa == 1e3:
        assert abs(slope) < 1e-3

# Half-hydration temperature against a numerical search
kappa_half = 4 * S / (12 - 3 * S)
T_half = dH / (dS - R * np.log(kappa_half / p))
T_search = brentq(lambda T: proton_from_balances(
    hydration_constant(T) * p, S) - S / 2, 400, 1500)
assert abs(T_half - T_search) < 1e-5
table = [proton_from_balances(hydration_constant(T) * p, S)
         for T in temperatures]
assert np.all(np.diff(table) < 0)

# Trap model: no binding, then equal binding on every site
free = proton_with_traps(kappa_main, S, T_main, 0, 0, 0.36)
assert np.isclose(free, c_main, rtol=1e-8)
kT_main = k_boltzmann * T_main / e
uniform = proton_with_traps(kappa_main, S, T_main, 0.2, 0.3, 1.0)
shifted = proton_from_balances(
    kappa_main * np.exp((2 * 0.2 - 0.3) / kT_main), S)
assert np.isclose(uniform, shifted, rtol=1e-8)

# Sizes of neglected effects
cells_per_cm3 = 1 / (lattice_nm * 1e-7)**3
hole_conductivity = 1e-3     # S/cm, rough
hole_mobility = 1e-2         # cm2/(V s), rough
hole_density = hole_conductivity / (e * hole_mobility)
holes = hole_density / cells_per_cm3
c_holes = proton_formula(kappa_main, S - holes)
misplaced = 0.05
S_misplaced = S * (1 - 2 * misplaced)
c_misplaced = proton_formula(kappa_main, S_misplaced)
bind_h, bind_v = 0.20, 0.30  # eV, rough
near = 1 - (1 - S)**2
c_trap_h = proton_with_traps(kappa_main, S, T_main, bind_h, 0, near)
c_trap_both = proton_with_traps(kappa_main, S, T_main, bind_h, bind_v, near)
log_factor = brentq(lambda y: proton_with_traps(
    kappa_half * np.exp(y), S, T_half, bind_h, bind_v, near) - S / 2, -10, 10)
factor = np.exp(log_factor)
c_recal = [proton_with_traps(factor * hydration_constant(T) * p, S, T,
                             bind_h, bind_v, near) for T in temperatures]
c_strong = proton_formula(hydration_constant(T_main, dH - 5e3) * p, S)
c_weak = proton_formula(hydration_constant(T_main, dH + 5e3) * p, S)

print("INPUTS (rough typical values)")
print(f"net acceptor charge S = {S:.2f} per f.u.")
print(f"hydration enthalpy = {dH/1e3:.0f} kJ/mol")
print(f"hydration entropy = {dS:.0f} J/(mol K)")
print(f"steam pressure = {p:.2f} bar")
print(f"lattice parameter = {lattice_nm:.2f} nm")
print(f"MAIN RESULT at {T_main:.0f} K")
print(f"K = {hydration_constant(T_main):.4f} (dimensionless)")
print(f"kappa = {kappa_main:.5f} (dimensionless)")
print(f"protons c = {c_main:.5f} per f.u.")
print(f"vacancies v = {(S-c_main)/2:.5f} per f.u.")
print(f"oxide ions x = {3-c_main-(S-c_main)/2:.5f} per f.u.")
print(f"absorbed water c/2 = {c_main/2:.5f} per f.u.")
print(f"degree of hydration c/S = {100*c_main/S:.1f} %")
print(f"formula units = {cells_per_cm3:.3e} cm^-3")
print(f"proton density = {c_main*cells_per_cm3:.3e} cm^-3")
print(f"pressure exponent = {pressure_exponent(c_main, S):.3f}")
print(f"counted c, 2000 cells = {count_small:.6f} per f.u.")
print(f"counted c, 20000 cells = {count_large:.6f} per f.u.")
print(f"formula c for comparison = {c_main:.6f} per f.u.")
print("LIMITS")
print(f"dry scale 4S(6-S)/9 = {4*S*(6-S)/9:.4f}")
print(f"saturated scale 2S/(3-S) = {2*S/(3-S):.4f}")
print(f"kappa at half hydration = {kappa_half:.5f}")
print(f"half-hydration temperature = {T_half:.1f} K")
print("T in K; kappa; then per f.u.: c, dry leading term,")
print("dry two terms, saturated with first correction")
for T, c in zip(temperatures, table):
    kap = hydration_constant(T) * p
    dry = 0.5 * np.sqrt(kap * S * (6 - S))
    wet = S - 2 * S**2 / (kap * (3 - S))
    print(f"{T:5.0f} {kap:10.5f} {c:.5f} {dry:.5f} "
          f"{dry-0.75*kap:.5f} {wet:.5f}")
print(f"NEGLECTED EFFECTS at {T_main:.0f} K unless stated")
print(f"hole conductivity = {hole_conductivity:.0e} S/cm (rough)")
print(f"hole mobility = {hole_mobility:.2f} cm2/(V s) (rough)")
print(f"holes = {holes:.2e} per f.u.")
print(f"change of c by holes = {c_holes-c_main:.2e} per f.u.")
print(f"dopant on Ba sites emptied by Ba loss = {100*misplaced:.0f} % (assumed)")
print(f"S then = {S_misplaced:.3f}, c = {c_misplaced:.5f} per f.u.")
print(f"binding: proton {bind_h:.2f} eV, vacancy {bind_v:.2f} eV (rough)")
print(f"oxygen sites beside a dopant = {100*near:.0f} %")
print(f"c, protons trapped, K held = {c_trap_h:.5f} per f.u.")
print(f"c, both trapped, K held = {c_trap_both:.5f} per f.u.")
print(f"factor on K to restore T_half = {factor:.3f}")
print("c with both trapped, K recalibrated:")
for T, c in zip(temperatures, c_recal):
    print(f"{T:5.0f} K: {c:.5f} per f.u.")
print(f"c for enthalpy {(dH-5e3)/1e3:.0f} kJ/mol = {c_strong:.5f} per f.u.")
print(f"c for enthalpy {(dH+5e3)/1e3:.0f} kJ/mol = {c_weak:.5f} per f.u.")
print("OK")
```

It prints:

```
INPUTS (rough typical values)
net acceptor charge S = 0.20 per f.u.
hydration enthalpy = -90 kJ/mol
hydration entropy = -100 J/(mol K)
steam pressure = 0.02 bar
lattice parameter = 0.42 nm
MAIN RESULT at 873 K
K = 1.4506 (dimensionless)
kappa = 0.02901 (dimensionless)
protons c = 0.07271 per f.u.
vacancies v = 0.06364 per f.u.
oxide ions x = 2.86364 per f.u.
absorbed water c/2 = 0.03636 per f.u.
degree of hydration c/S = 36.4 %
formula units = 1.350e+22 cm^-3
proton density = 9.815e+20 cm^-3
pressure exponent = 0.387
counted c, 2000 cells = 0.072760 per f.u.
counted c, 20000 cells = 0.072719 per f.u.
formula c for comparison = 0.072715 per f.u.
LIMITS
dry scale 4S(6-S)/9 = 0.5156
saturated scale 2S/(3-S) = 0.1429
kappa at half hydration = 0.07018
half-hydration temperature = 814.9 K
T in K; kappa; then per f.u.: c, dry leading term,
dry two terms, saturated with first correction
  573   19.13822 0.19853 2.35586 -11.99780 0.19851
  773    0.14428 0.12440 0.20455 0.09634 0.00197
  873    0.02901 0.07271 0.09172 0.06997 -0.78482
  973    0.00811 0.04284 0.04850 0.04242 -3.32199
 1173    0.00122 0.01790 0.01879 0.01788 -23.27304
NEGLECTED EFFECTS at 873 K unless stated
hole conductivity = 1e-03 S/cm (rough)
hole mobility = 0.01 cm2/(V s) (rough)
holes = 4.62e-05 per f.u.
change of c by holes = -1.00e-05 per f.u.
dopant on Ba sites emptied by Ba loss = 5 % (assumed)
S then = 0.180, c = 0.06827 per f.u.
binding: proton 0.20 eV, vacancy 0.30 eV (rough)
oxygen sites beside a dopant = 36 %
c, protons trapped, K held = 0.17412 per f.u.
c, both trapped, K held = 0.08620 per f.u.
factor on K to restore T_half = 0.600
c with both trapped, K recalibrated:
  573 K: 0.19904 per f.u.
  773 K: 0.12596 per f.u.
  873 K: 0.07121 per f.u.
  973 K: 0.04051 per f.u.
 1173 K: 0.01612 per f.u.
c for enthalpy -95 kJ/mol = 0.09363 per f.u.
c for enthalpy -85 kJ/mol = 0.05507 per f.u.
OK
```
